# The four-index integral transformation and occupied batching in MP2: test program

```python
"""Four quarter transformations (N^8 -> 4 N^5) and the occupied-batched (ia|jb)
transformation of MP2.  Tested: counted scalar loops, all 24 index orders,
counted work / reads / traced memory of two batched schemes, and integrals and
energy against pyscf and the spin-orbital MP2 sum (Cu2, def2-SVP, frozen core)."""
import itertools, math, tracemalloc
import numpy as np
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, mp, ao2mo, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
rng = np.random.default_rng(1)

# ---- 1. scalar loops: one-step sum against four quarter steps
counts = {}
for n in (2, 3, 4):
    g, C = rng.normal(size=(n,) * 4), rng.normal(size=(n, n))
    quads = list(itertools.product(range(n), repeat=4))
    direct, c8 = np.zeros((n,) * 4), 0
    for p, q, r, s in quads:
        for m, v, l, t in quads:
            direct[p, q, r, s] += C[m, p] * C[v, q] * C[l, r] * C[t, s] * g[m, v, l, t]
            c8 += 1
    T, c5 = g, 0
    for step in range(4):   # contract first index, put the new one last
        U = np.zeros((n,) * 4)
        for x, y, z, p in quads:
            for m in range(n):
                U[x, y, z, p] += C[m, p] * T[m, x, y, z]
                c5 += 1
        T = U
    assert np.abs(T - direct).max() < 1e-11
    assert c8 == n**8 and c5 == 4 * n**5
    counts[n] = (c8, c5)
    print(f"loops N={n}: one-step terms {c8}, quarter multiply-adds {c5}")
slopes = [math.log2(counts[4][k] / counts[2][k]) for k in (0, 1)]
assert abs(slopes[0] - 8) < 1e-12 and abs(slopes[1] - 5) < 1e-12
print(f"measured exponents: one-step {slopes[0]:.3f}, quarter {slopes[1]:.3f}")

# ---- 2. all 24 orders of the quarter steps for (ia|jb)
def w_min(N, O, V): return O*N**4 + O*O*N**3 + O*O*V*N*N + O*O*V*V*N
n, o, v = 6, 2, 4
g, co, cv = rng.normal(size=(n,) * 4), rng.normal(size=(n, o)), rng.normal(size=(n, v))
ref = np.einsum("mi,na,lj,sb,mnls->iajb", co, cv, co, cv, g, optimize=False)
costs = []
for perm in itertools.permutations(range(4)):
    T, c = g, 0
    for ax in perm:
        Cx = (co, cv, co, cv)[ax]
        c += T.size * Cx.shape[1]
        T = np.moveaxis(np.tensordot(T, Cx, axes=(ax, 0)), -1, ax)
    assert np.abs(T - ref).max() < 1e-10
    costs.append((c, perm))
best = [p for c, p in costs if c == min(costs)[0]]
assert min(costs)[0] == w_min(n, o, v) and len(best) == 4
assert all(set(p[:2]) == {0, 2} for p in best)
print(f"orders N=6 O=2 V=4: best {min(costs)[0]}, worst {max(costs)[0]}, best orders {len(best)} of 24")

# ---- 3. Cu2 reference
R = 2.22
mol = gto.M(atom=[("Cu", (0, 0, 0)), ("Cu", (0, 0, R / BOHR))], unit="Bohr",
            basis="def2-svp", verbose=0)
mol.incore_anyway = True
N = mol.nao
mf = scf.RHF(mol)
mf.chkfile = None
mf._eri = mol.intor("int2e", aosym="s8")
mf.conv_tol, mf.max_cycle = 1e-10, 100
mf.kernel()
assert mf.converged
ncore, nocc = 18, mol.nelectron // 2
O, V, P = nocc - ncore, N - nocc, N * (N + 1) // 2
CoT = np.ascontiguousarray(mf.mo_coeff[:, ncore:nocc].T)
Cv = np.ascontiguousarray(mf.mo_coeff[:, nocc:])
CvT = np.ascontiguousarray(Cv.T)
eo, ev = mf.mo_energy[ncore:nocc], mf.mo_energy[nocc:]
evv = ev[:, None] + ev[None, :]
disk = ao2mo.restore(4, mf._eri, N)            # the P x P "external" table
idx = np.zeros((N, N), dtype=np.intp)
il = np.tril_indices(N)
idx[il] = np.arange(P)
idx[il[1], il[0]] = np.arange(P)
ovov = ao2mo.general(mf._eri, (CoT.T, Cv, CoT.T, Cv), compact=False).reshape(O, V, O, V)
e_pyscf = mp.MP2(mf, frozen=ncore).kernel()[0]
d2 = np.eye(2)
gs = np.einsum("iajb,st,uv->isatjubv", ovov, d2, d2).reshape(2*O, 2*V, 2*O, 2*V)
anti = gs - gs.transpose(0, 3, 2, 1)
x = np.repeat(eo, 2)[:, None] - np.repeat(ev, 2)[None, :]
e_spin = 0.25 * np.sum(anti**2 / (x[:, :, None, None] + x[None, None]))
assert abs(e_spin - e_pyscf) < 1e-8

# ---- 4. batched schemes with counters
def run(scheme, B):
    st = dict(w=[0, 0, 0, 0], reads=0, err=0.0, parts=[])
    def mm(k, A, Bm, out):
        st["w"][k] += A.shape[0] * A.shape[1] * Bm.shape[1]
        np.matmul(A, Bm, out=out)
    def e_i(i, K):          # K[a,j,b] = (ia|jb); transpose gives (ib|ja)
        e = 0.0
        for j in range(O):
            Kj = K[:, j, :]
            st["err"] = max(st["err"], np.abs(Kj - ovov[i, :, j, :]).max())
            e += np.sum(Kj * (2 * Kj - Kj.T) / (eo[i] + eo[j] - evv))
        return e
    def batch(i0, b):
        M, X, K = np.empty((N, N)), np.empty((b, N)), np.empty((V, O, V))
        if scheme == "H":
            big, Y, Z = np.empty((b, V, P)), np.empty((b, V)), np.empty((O, N))
        else:
            big, T2, T3 = np.empty((b, N, P)), np.empty((N, O, N)), np.empty((V, O * N))
        for p in range(P):
            np.take(disk[p], idx, out=M, mode="clip")
            st["reads"] += disk[p].size
            mm(0, CoT[i0:i0 + b], M, X)
            if scheme == "H":
                mm(1, X, Cv, Y)
                big[:, :, p] = Y
            else:
                big[:, :, p] = X
        e = 0.0
        for i in range(b):
            for y in range(big.shape[1]):
                np.take(big[i, y], idx, out=M, mode="clip")
                if scheme == "H":
                    mm(2, CoT, M, Z)
                    mm(3, Z, Cv, K[y])
                else:
                    mm(1, CoT, M, T2[y])
            if scheme == "Q":
                mm(2, CvT, T2.reshape(N, O * N), T3)
                mm(3, T3.reshape(V * O, N), Cv, K.reshape(V * O, V))
            e += e_i(i0 + i, K)
        return e
    for i0 in range(0, O, B):
        st["parts"].append(batch(i0, min(B, O - i0)))
    return st

def work(s, N, O, V):
    P = N * (N + 1) // 2
    return [O*N*N*P, O*V*N*P if s == "H" else O*O*N**3, O*O*V*N*N, O*O*V*V*N]
def mem(s, N, O, V, B):
    P = N * (N + 1) // 2
    if s == "H":
        return B*V*P + O*V*V + N*N + B*N + B*V + O*N
    return B*N*P + N*N + B*N + O*N*N + O*V*N + O*V*V

print(f"1 hartree = {EV:.6f} eV, 1 bohr = {BOHR:.6f} angstrom")
print(f"Cu2 bond length {R} angstrom = {R/BOHR:.5f} bohr")
print(f"N={N} frozen={ncore} O={O} V={V} P={P} P^2={P*P} words")
print(f"E(RHF) = {mf.e_tot:.6f} hartree = {mf.e_tot*EV:.3f} eV")
print(f"HOMO {eo[-1]:.5f} hartree = {eo[-1]*EV:.3f} eV, LUMO {ev[0]:.5f} hartree = {ev[0]*EV:.3f} eV")
print(f"full: N^8 = {float(N**8):.4e}, 4N^5 = {4.0*N**5:.4e}, ratio {N**3/4:.0f}, 2N^4 = {2*N**4} words")
print(f"ovov one-step O^2V^2N^4 = {float(O*O*V*V*N**4):.4e}, W_min (no symmetry) = {w_min(N,O,V)}")
print(f"crossover V(N+1)/(2N) = {V*(N+1)/(2*N):.3f}; energy terms O^2V^2 = {O*O*V*V}")
total = {}
for s in "HQ":
    w = work(s, N, O, V)
    print(f"scheme {s} steps {w} total {sum(w)} multiply-adds")
    for B in (1, 4, O):
        if B == 4:
            tracemalloc.start()
        st = run(s, B)
        m = mem(s, N, O, V, B)
        if B == 4:
            peak = tracemalloc.get_traced_memory()[1] / 8
            tracemalloc.stop()
            # slack: a few V x V temporaries of the energy sum plus Python objects
            assert m <= peak <= m + 10 * V * V + 4096
            print(f"  {s} B=4 traced peak {peak:.0f} words")
            print(f"  {s} B=4 batch energies " + " ".join(f"{e:.6f}" for e in st["parts"]) + " hartree")
        E = sum(st["parts"])
        assert st["w"] == w and st["reads"] == math.ceil(O / B) * P * P
        assert st["err"] < 1e-10 and abs(E - e_pyscf) < 1e-8
        total[s] = sum(st["w"])
        print(f"  {s} B={B}: passes {len(st['parts'])}, reads {st['reads']} words, "
              f"memory {m} words = {8*m/2**20:.3f} MiB, E {E:.8f} hartree")
assert (total["Q"] < total["H"]) == (O < V * (N + 1) / (2 * N))
print(f"E(MP2 corr) pyscf {e_pyscf:.8f}, spin-orbital {e_spin:.8f} hartree = {e_pyscf*EV:.4f} eV")

# ---- 5. ten times larger, counts only
N2, O2, V2 = 10 * N, 10 * O, 10 * V
P2, limit, rate = N2 * (N2 + 1) // 2, 16 * 2**30 // 8, 1e10
Bmax = min(O2, (limit - O2*V2*V2 - N2*N2 - O2*N2) // (V2*P2 + N2 + V2))
assert Bmax == max(B for B in range(1, O2 + 1) if mem("H", N2, O2, V2, B) <= limit)
passes = math.ceil(O2 / Bmax)
print(f"large: N={N2} O={O2} V={V2} P={P2}, limit 16 GiB = {limit} words, rate {rate:.0e} per s")
print(f"large: VP+N+V = {V2*P2+N2+V2}, fixed part = {O2*V2*V2+N2*N2+O2*N2} words")
print(f"large: B_max {Bmax}, passes {passes}, M_H {8*mem('H',N2,O2,V2,Bmax)/2**30:.2f} GiB")
print(f"large: M_H(B=1) {8*mem('H',N2,O2,V2,1)/2**30:.3f} GiB, M_H(B=O) {8*mem('H',N2,O2,V2,O2)/2**30:.2f} GiB")
print(f"large: AO table {8*P2*P2/2**30:.1f} GiB, total read {8*passes*P2*P2/2**30:.1f} GiB")
for s in "HQ":
    w = work(s, N2, O2, V2)
    print(f"large {s}: steps " + " ".join(f"{float(y):.3e}" for y in w)
          + f" total {float(sum(w)):.3e}, time {sum(w)/rate:.0f} s")
one = float(O2*O2*V2*V2*N2**4)
print(f"large one-step: {one:.3e} terms, {one/rate:.3e} s = {one/rate/(365.25*86400):.0f} years")
print("ALL CHECKS PASSED")
```

It prints:

```
loops N=2: one-step terms 256, quarter multiply-adds 128
loops N=3: one-step terms 6561, quarter multiply-adds 972
loops N=4: one-step terms 65536, quarter multiply-adds 4096
measured exponents: one-step 8.000, quarter 5.000
orders N=6 O=2 V=4: best 4416, worst 10176, best orders 4 of 24
1 hartree = 27.211386 eV, 1 bohr = 0.529177 angstrom
Cu2 bond length 2.22 angstrom = 4.19519 bohr
N=62 frozen=18 O=11 V=33 P=1953 P^2=3814209 words
E(RHF) = -3277.394916 hartree = -89182.459 eV
HOMO -0.22870 hartree = -6.223 eV, LUMO 0.01664 hartree = 0.453 eV
full: N^8 = 2.1834e+14, 4N^5 = 3.6645e+09, ratio 59582, 2N^4 = 29552672 words
ovov one-step O^2V^2N^4 = 1.9471e+12, W_min (no symmetry) = 214896154
crossover V(N+1)/(2N) = 16.766; energy terms O^2V^2 = 131769
scheme H steps [82580652, 43954218, 15349092, 8169678] total 150053640 multiply-adds
  H B=1: passes 11, reads 41956299 words, memory 81049 words = 0.618 MiB, E -0.60768035 hartree
  H B=4 traced peak 278413 words
  H B=4 batch energies -0.223786 -0.231104 -0.152790 hartree
  H B=4: passes 3, reads 11442627 words, memory 274681 words = 2.096 MiB, E -0.60768035 hartree
  H B=11: passes 1, reads 3814209 words, memory 726489 words = 5.543 MiB, E -0.60768035 hartree
scheme Q steps [82580652, 28837688, 15349092, 8169678] total 134937110 multiply-adds
  Q B=1: passes 11, reads 41956299 words, memory 201761 words = 1.539 MiB, E -0.60768035 hartree
  Q B=4 traced peak 568914 words
  Q B=4 batch energies -0.223786 -0.231104 -0.152790 hartree
  Q B=4: passes 3, reads 11442627 words, memory 565205 words = 4.312 MiB, E -0.60768035 hartree
  Q B=11: passes 1, reads 3814209 words, memory 1413241 words = 10.782 MiB, E -0.60768035 hartree
E(MP2 corr) pyscf -0.60768035, spin-orbital -0.60768035 hartree = -16.5358 eV
large: N=620 O=110 V=330 P=192510, limit 16 GiB = 2147483648 words, rate 1e+10 per s
large: VP+N+V = 63529250, fixed part = 12431600 words
large: B_max 33, passes 4, M_H 15.71 GiB
large: M_H(B=1) 0.566 GiB, M_H(B=O) 52.16 GiB
large: AO table 276.1 GiB, total read 1104.5 GiB
large H: steps 8.140e+12 4.333e+12 1.535e+12 8.170e+11 total 1.482e+13, time 1482 s
large Q: steps 8.140e+12 2.884e+12 1.535e+12 8.170e+11 total 1.338e+13, time 1338 s
large one-step: 1.947e+20 terms, 1.947e+10 s = 617 years
ALL CHECKS PASSED
```
